# Why do the reaction orders and the apparent activation energy change with coverage?

**Question.** I am modelling CO oxidation on Rh(111) with a Langmuir–Hinshelwood rate law. The rate constant of the surface step follows the Arrhenius law, yet the plot of $\ln r$ against $1/T$ from my model is curved, and the rate even goes through a maximum. The order in CO changes sign as well. How do I get the orders and the apparent activation energy from the coverages, and when does a maximum occur?

---

**Answer.** Both follow from logarithmic derivatives of the rate law. The coverages enter because the number of vacant sites depends on every pressure and on temperature.

## Premises and conventions

1. All sites are equivalent, each holds at most one adsorbate, adsorbates do not interact, and they are randomly distributed.
2. The gas is ideal. Each adsorbate $i$ comes from one gas species $i$, whose adsorption is quasi-equilibrated.
3. One irreversible surface step sets the steady rate $r$ per site. Its products leave the surface at once and do not readsorb.

One gas molecule $i$ gives $1/s_i$ identical adsorbates, each on one site. Thus $s_i=1$ for molecular adsorption and $s_i=\tfrac12$ for dissociation of a molecule such as O₂. The enthalpy $\Delta H_i$ is the standard adsorption enthalpy **per mole of gas molecules**, negative for exothermic adsorption. The orders and apparent energy are defined by

$$n_i=\left(\frac{\partial\ln r}{\partial\ln p_i}\right)_{T,\,p_{j\ne i}},\qquad E_{\rm app}=RT^2\left(\frac{\partial\ln r}{\partial T}\right)_{p},$$

and the surface step has $E=RT^2\,d\ln k/dT$.

## Step 1: coverages and the rate law

Equilibrium of $i(\mathrm g)+(1/s_i)\,{*}\rightleftharpoons(1/s_i)\,i{*}$ requires

$$\left(\frac{\theta_i}{\theta_v}\right)^{1/s_i}=K_ip_i\quad\Rightarrow\quad \theta_i=(K_ip_i)^{s_i}\,\theta_v .$$

The site balance $\theta_v+\sum_j\theta_j=1$ then gives

$$\theta_v=\frac{1}{1+\sum_j(K_jp_j)^{s_j}} .$$

Let the surface step involve $m$ sites, of which $\nu_i$ carry adsorbate $i$ and the rest are vacant. By random mixing, its rate is

$$r=k\,\theta_v^{\,m-\sum_i\nu_i}\prod_i\theta_i^{\nu_i}
=k\,\theta_v^{\,m}\prod_i(K_ip_i)^{a_i},\qquad a_i=s_i\nu_i .$$

A species that merely blocks sites has $a_i=0$.

## Step 2: reaction orders

Take the logarithm:

$$\ln r=\ln k+\sum_i a_i\ln(K_ip_i)+m\ln\theta_v .$$

Differentiating the vacancy term gives

$$\frac{\partial\ln\theta_v}{\partial\ln p_i}
=-\frac{s_i(K_ip_i)^{s_i}}{1+\sum_j(K_jp_j)^{s_j}}=-s_i\theta_i .$$

Hence

$$\boxed{\,n_i=a_i-m\,s_i\,\theta_i\,}$$

The first term is the supply of reactant. The second is the loss of vacant sites.

## Step 3: apparent activation energy

At fixed pressures, temperature acts through $k$ and the $K_i$. The van 't Hoff equation reads $RT^2\,d\ln K_i/dT=\Delta H_i$. Since $\theta_v$ depends on $K_i$ and $p_i$ through their product alone, $\partial\ln\theta_v/\partial\ln K_i=-s_i\theta_i$ too. The chain rule gives

$$E_{\rm app}=E+\sum_i a_i\Delta H_i-m\sum_i s_i\theta_i\Delta H_i,$$

which is

$$\boxed{\,E_{\rm app}=E+\sum_i n_i\,\Delta H_i\,}$$

Each adsorption enthalpy is therefore weighted by the reaction order of its gas.

## Step 4: the bimolecular law

For $A{*}+B{*}\to$ products, $m=2$ and $a_i=s_i$, so $n_i=s_i(1-2\theta_i)$ and

$$E_{\rm app}=E+(1-2\theta_A)\,s_A\Delta H_A+(1-2\theta_B)\,s_B\Delta H_B .$$

If both gases adsorb molecularly, the factors $s_A$ and $s_B$ are 1. For CO* + O* with dissociative O₂ adsorption,

$$r=\frac{k\,K_{\rm CO}p_{\rm CO}\,(K_{\rm O_2}p_{\rm O_2})^{1/2}}{\left[1+K_{\rm CO}p_{\rm CO}+(K_{\rm O_2}p_{\rm O_2})^{1/2}\right]^2},$$

$$n_{\rm CO}=1-2\theta_{\rm CO},\qquad n_{\rm O_2}=\tfrac12-\theta_{\rm O},$$

$$E_{\rm app}=E+(1-2\theta_{\rm CO})\Delta H_{\rm CO}+\tfrac12(1-2\theta_{\rm O})\Delta H_{\rm O_2}.$$

The two limits are:

| Surface | $n_{\rm CO}$ | $n_{\rm O_2}$ | $E_{\rm app}$ |
|---|---|---|---|
| CO-covered, $\theta_{\rm CO}\to1$ | $-1$ | $\tfrac12$ | $E-\Delta H_{\rm CO}+\tfrac12\Delta H_{\rm O_2}$ |
| bare, $\theta_v\to1$ | $+1$ | $\tfrac12$ | $E+\Delta H_{\rm CO}+\tfrac12\Delta H_{\rm O_2}$ |

## Step 5: why the Arrhenius plot bends

Now let $E$ and all $\Delta H_i$ be independent of temperature. Write $h_j=s_j\Delta H_j$ for the enthalpy per mole of occupied sites, and $\langle h\rangle=\sum_j\theta_jh_j$. From $\ln\theta_j=s_j\ln(K_jp_j)+\ln\theta_v$,

$$RT^2\frac{\partial\theta_j}{\partial T}=\theta_j\,(h_j-\langle h\rangle).$$

Since $E_{\rm app}=E+\sum_ia_i\Delta H_i-m\langle h\rangle$,

$$RT^2\frac{\partial E_{\rm app}}{\partial T}=-m\Big(\sum_j\theta_jh_j^2-\langle h\rangle^2\Big).$$

The bracket is the variance of $h$ over the states of a site, with $h=0$ for a vacant one. At finite temperature and nonzero pressures, vacant and occupied states all have nonzero probability, so the variance is positive if any $h_j\neq0$. Then $E_{\rm app}$ falls strictly with temperature. The slope of $\ln r$ against $1/T$ is $-E_{\rm app}/R$, so the plot is curved, and concave.

## Step 6: when the rate has a maximum

For the bimolecular law set $q_i=-s_i\Delta H_i$, with $q_A>q_B>0$ and $E>0$. Setting $E_{\rm app}=0$ gives

$$\theta_Aq_A+\theta_Bq_B=\tfrac12\,(q_A+q_B-E).$$

The left side is positive, so a maximum requires $E<q_A+q_B$. As $T\to0$ the stronger binder fills the surface and $E_{\rm app}\to E+q_A-q_B>0$, so the rate first rises. If heating then brings the left side below the right side, $E_{\rm app}$ has changed sign. Because it falls strictly, it does so once, and the rate has a single maximum.

## Numerical illustration: from CO-covered to bare

Take a model of CO oxidation on Rh(111) at fixed pressures $p_{\rm CO}=$ 100 Pa and $p_{\rm O_2}=$ 100 Pa, with $p^\circ=$ 10⁵ Pa and

$$K_i=\frac1{p^\circ}\exp\!\left(\frac{\Delta S_i}{R}-\frac{\Delta H_i}{RT}\right).$$

All energies and entropies here are assumed model parameters, chosen so that CO binds more strongly per site than O:

- $E=$ 100 kJ/mol, with a temperature-independent prefactor in $k$.
- $\Delta H_{\rm CO}=$ −140 kJ/mol and $\Delta S_{\rm CO}=$ −150 J/(mol K).
- $\Delta H_{\rm O_2}=$ −140 kJ/mol and $\Delta S_{\rm O_2}=$ −200 J/(mol K), both per mole of O₂.

The maximum condition becomes $\theta_{\rm CO}q_{\rm CO}+\theta_{\rm O}q_{\rm O}=$ 55.0 kJ/mol, with $q_{\rm CO}=$ 140 kJ/mol and $q_{\rm O}=$ 70.0 kJ/mol. Inserting the coverages of Step 1 and solving for temperature gives $T_{\max}=$ 687 K.

| $T$ (K) | $\theta_{\rm CO}$ | $\theta_{\rm O}$ | $\theta_v$ | $n_{\rm CO}$ | $n_{\rm O_2}$ | $E_{\rm app}$ (kJ/mol) | $r/r_{\max}$ |
|---|---|---|---|---|---|---|---|
| 500 | 0.999 | 6.29 × 10⁻⁴ | 1.62 × 10⁻⁴ | −0.998 | 0.499 | 170 | 9.99 × 10⁻⁵ |
| 687 | 0.381 | 0.0236 | 0.595 | 0.238 | 0.476 | 0 | 1 |
| 900 | 0.00194 | 0.00218 | 0.996 | 0.996 | 0.498 | −109 | 0.0295 |

At 500 K the model surface is CO-covered: more CO slows the reaction, and heating speeds it up by freeing sites as well as by raising $k$. At 900 K it is nearly bare: more CO speeds the reaction, while heating removes reactants faster than $k$ grows. The apparent energy thus passes from 170 to −109 kJ/mol, although the surface step keeps its activation energy of 100 kJ/mol throughout.